# Refraction-Corrected Kiessig Fringes and the Half-Order Shift in X-ray Reflectivity: verification in Python

```python
"""X-ray fringes of a film on a substrate: test of
    sin^2(theta) = sin^2(theta_c) + M^2 (lambda/2d)^2,   M = m + Delta,
for reflectance maxima, with Delta = 0 for a substrate of larger delta than
the film and Delta = 1/2 for a substrate of smaller delta (minima: exchanged).
theta: grazing angle; theta_c: film critical angle; d: film thickness;
m: integer; index n = 1 - delta + i beta.  Lengths are in nm.
The reflectance is found by carrying field and derivative through the film;
fringe positions are then located numerically, without the fringe formula.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

WAVELENGTH = 0.154
THICKNESS = 40.0
DELTA_FILM = 1.5e-5
K = 2 * np.pi / WAVELENGTH
CASES = {"denser substrate": (3.0e-5, 0.0),
         "lighter substrate": (0.75e-5, 0.5)}


def index_deficit(delta, beta=0.0):
    """1 - n^2, written without cancellation."""
    small = delta - 1j * beta
    return 2 * small - small**2


def normal_component(theta, delta, beta=0.0):
    """Normal wavevector divided by the vacuum wavenumber."""
    return np.sqrt(np.sin(theta)**2 - index_deficit(delta, beta) + 0j)


def reflectance(theta, d, delta_sub, beta_film=0.0, beta_sub=0.0):
    k0 = K * np.sin(theta)
    k1 = K * normal_component(theta, DELTA_FILM, beta_film)
    k2 = K * normal_component(theta, delta_sub, beta_sub)
    field = np.cos(k1 * d) - 1j * k2 / k1 * np.sin(k1 * d)
    slope = k1 * np.sin(k1 * d) + 1j * k2 * np.cos(k1 * d)
    r = (1j * k0 * field - slope) / (1j * k0 * field + slope)
    return np.abs(r)**2


def find_extrema(func, grid, kind):
    """Interior maxima (kind=1) or minima (kind=-1) of func."""
    y = kind * func(grid)
    inside = np.where((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:]))[0] + 1
    return np.array([minimize_scalar(
        lambda x: -kind * func(x), bounds=(grid[i - 1], grid[i + 1]),
        method="bounded", options={"xatol": 1e-12}).x for i in inside])


def fit_line(orders, squared_angle):
    """Thickness, delta and rms residual from a line in squared order."""
    slope, intercept = np.polyfit(orders**2, squared_angle, 1)
    rms = np.sqrt(np.mean((squared_angle - intercept
                           - slope * orders**2)**2))
    return (WAVELENGTH / (2 * np.sqrt(slope)),
            1 - np.sqrt(1 - intercept), rms)


deficit = index_deficit(DELTA_FILM).real
unit = (WAVELENGTH / (2 * THICKNESS))**2
energy = (constants.h * constants.c / (WAVELENGTH * 1e-9)
          / constants.e / 1e3)
print(f"wavelength {WAVELENGTH} nm, photon energy {energy:.3f} keV")
print(f"film thickness {THICKNESS} nm, film delta {DELTA_FILM:.2e}")
print(f"film critical angle "
      f"{np.degrees(np.arcsin(np.sqrt(deficit))):.4f} deg")
print(f"(lambda/2d)^2 = {unit*1e6:.4f}e-6; "
      f"sin^2(theta_c) = {deficit*1e6:.4f}e-6")

# Total reflection at the denser substrate suppresses lossless fringes.
delta_dense = CASES["denser substrate"][0]
edge_film = np.arcsin(np.sqrt(deficit))
edge_sub = np.arcsin(np.sqrt(index_deficit(delta_dense).real))
between = np.linspace(edge_film * 1.01, edge_sub * 0.99, 50)
assert np.allclose(reflectance(between, THICKNESS, delta_dense), 1,
                   atol=1e-9)
print(f"denser substrate critical angle {np.degrees(edge_sub):.4f} deg")

window = np.radians(np.linspace(0.7, 1.5, 6001))
high_window = np.radians(np.linspace(3.0, 3.4, 6001))

for name, (delta_sub, offset) in CASES.items():
    print(f"--- {name}: delta = {delta_sub:.2e}, Delta = {offset}")

    # Closed multiple-reflection formula against the wave solution.
    s0 = np.sin(window)
    s1 = normal_component(window, DELTA_FILM).real
    s2 = normal_component(window, delta_sub).real
    r01, r12 = (s0 - s1) / (s0 + s1), (s1 - s2) / (s1 + s2)
    cross = 2 * r01 * r12 * np.cos(2 * K * s1 * THICKNESS)
    closed = (r01**2 + r12**2 + cross) / (1 + (r01 * r12)**2 + cross)
    assert np.allclose(closed, reflectance(window, THICKNESS, delta_sub),
                       rtol=1e-7, atol=1e-13)
    assert np.all(r01 > 0)
    assert np.all(np.sign(r12) == np.sign(delta_sub - DELTA_FILM))
    print(f"at 0.7 deg: r01 = {r01[0]:.5f}, r12 = {r12[0]:.5f}")

    # p polarization: amplitude ratio and unchanged signs.
    n1, n2 = 1 - DELTA_FILM, 1 - delta_sub
    for na, sa, nb, sb, rs in ((1.0, s0, n1, s1, r01),
                               (n1, s1, n2, s2, r12)):
        rp = (sa / na**2 - sb / nb**2) / (sa / na**2 + sb / nb**2)
        a, b = np.arcsin(sa / na), np.arcsin(sb / nb)
        assert np.allclose(rp / rs, np.cos(a + b) / np.cos(a - b),
                           rtol=1e-7)
        assert np.all(rp * rs > 0)

    # Thickness scans at fixed angle: the relation must hold exactly.
    for degrees in (0.5, 0.8, 1.4):
        theta = np.radians(degrees)
        period = WAVELENGTH / (2 * np.sqrt(np.sin(theta)**2 - deficit))
        for kind in (1, -1):
            shift = offset if kind == 1 else 0.5 - offset
            found = find_extrema(
                lambda d: np.log(reflectance(theta, d, delta_sub)),
                np.linspace(0.01, 40.0, 4001), kind)
            first = 0.5 if shift == 0.5 else 1.0
            expected = (np.arange(len(found)) + first) * period
            assert len(found) >= 2
            assert np.allclose(found, expected, rtol=1e-5)

    # Angular scan, with the steep fall compensated by sin^4(theta).
    def log_raw(theta):
        return np.log(reflectance(theta, THICKNESS, delta_sub))

    def log_flat(theta):
        return log_raw(theta) + 4 * np.log(np.sin(theta))

    peaks = find_extrema(log_flat, window, 1)
    squares = np.sin(peaks)**2
    running = np.arange(len(peaks))
    c2, c1, _ = np.polyfit(running, squares, 2)
    start_fit = c1 / (2 * c2)
    start = round(2 * start_fit) / 2
    assert abs(start_fit - start) < 0.1
    assert start % 1 == offset
    orders = start + running
    formula = np.arcsin(np.sqrt(deficit + orders**2 * unit))
    assert np.all(np.abs(np.sqrt((squares - deficit) / unit)
                         - orders) < 0.02)
    print("M, theta found (deg), theta formula (deg), sin^2 found (1e-6)")
    for M, t, f, q in zip(orders, peaks, formula, squares):
        print(f"{M:5.1f} {np.degrees(t):.5f} {np.degrees(f):.5f} "
              f"{q*1e6:.3f}")
    print(f"starting M from quadratic fit: {start_fit:.3f}")

    d_fit, delta_fit, rms = fit_line(orders, squares)
    assert abs(d_fit / THICKNESS - 1) < 2e-3
    assert abs(delta_fit / DELTA_FILM - 1) < 0.03
    print(f"line fit: d = {d_fit:.3f} nm, delta = {delta_fit:.4e}, "
          f"rms {rms:.1e}")

    # Small-angle form: squared angle in place of squared sine.
    slope, intercept = np.polyfit(orders**2, peaks**2, 1)
    d_small = WAVELENGTH / (2 * np.sqrt(slope))
    assert abs(d_small / d_fit - 1) < 1e-3
    print(f"theta^2 fit: d = {d_small:.3f} nm, "
          f"delta = {intercept/2:.4e}")

    # Half an order wrong.
    d_bad, delta_bad, rms_bad = fit_line(orders - 0.5, squares)
    assert rms_bad > 5 * rms
    assert abs(d_bad / THICKNESS - 1) > 0.01
    assert abs(delta_bad / DELTA_FILM - 1) > 0.2
    print(f"M too small by 1/2: d = {d_bad:.3f} nm, "
          f"delta = {delta_bad:.4e}, rms {rms_bad:.1e}")

    # Raw maxima: constant displacement of squared order at high angle.
    ratio = abs(delta_sub - DELTA_FILM) / DELTA_FILM
    g, h = (1 + ratio)**2 / ratio, (1 - ratio)**2 / ratio
    for kind, label, predicted in ((1, "maxima", -g / np.pi**2),
                                   (-1, "minima", h / np.pi**2)):
        shift = offset if kind == 1 else 0.5 - offset
        found = find_extrema(log_raw, high_window, kind)
        assert len(found) >= 2
        squared = (np.sin(found)**2 - deficit) / unit
        nearest = np.round(np.sqrt(squared) - shift) + shift
        moved = squared - nearest**2
        # The prediction is a high-angle limit; the angle here is finite.
        assert np.all(np.abs(moved - predicted) < 0.008)
        print(f"raw {label}, 3.0-3.4 deg: shift of M^2 "
              f"{moved[-1]:.4f}, limit {predicted:.4f}")

    raw_peaks = find_extrema(log_raw, window, 1)
    raw_M = np.round(np.sqrt((np.sin(raw_peaks)**2 - deficit) / unit)
                     - offset) + offset
    d_raw, delta_raw, _ = fit_line(raw_M, np.sin(raw_peaks)**2)
    delta_limit = DELTA_FILM - g * unit / (2 * np.pi**2)
    assert abs((delta_raw - DELTA_FILM)
               / (delta_limit - DELTA_FILM) - 1) < 0.2
    assert abs(d_raw / THICKNESS - 1) < 2e-3
    print(f"raw-maxima fit: d = {d_raw:.3f} nm, delta = {delta_raw:.4e}"
          f" (limit {delta_limit:.4e})")

    # Moderate absorption, beta = delta/15 in both media.
    absorbed = find_extrema(
        lambda t: np.log(reflectance(t, THICKNESS, delta_sub,
                                     DELTA_FILM / 15, delta_sub / 15))
        + 4 * np.log(np.sin(t)), window, 1)
    assert len(absorbed) == len(peaks)
    d_abs, delta_abs, _ = fit_line(orders, np.sin(absorbed)**2)
    assert abs(d_abs / THICKNESS - 1) < 2e-3
    print(f"beta = delta/15: d = {d_abs:.3f} nm, "
          f"delta = {delta_abs:.4e}")

print("verified")
```

Running it gives:

```
wavelength 0.154 nm, photon energy 8.051 keV
film thickness 40.0 nm, film delta 1.50e-05
film critical angle 0.3138 deg
(lambda/2d)^2 = 3.7056e-6; sin^2(theta_c) = 29.9998e-6
denser substrate critical angle 0.4438 deg
--- denser substrate: delta = 3.00e-05, Delta = 0.0
at 0.7 deg: r01 = 0.05604, r12 = 0.07231
M, theta found (deg), theta formula (deg), sin^2 found (1e-6)
  6.0 0.73170 0.73243 163.078
  7.0 0.83296 0.83343 211.338
  8.0 0.93622 0.93654 266.977
  9.0 1.04090 1.04113 330.011
 10.0 1.14663 1.14680 400.444
 11.0 1.25314 1.25327 478.283
 12.0 1.36026 1.36036 563.527
 13.0 1.46785 1.46793 656.180
starting M from quadratic fit: 6.019
line fit: d = 39.991 nm, delta = 1.4840e-05, rms 3.4e-08
theta^2 fit: d = 39.985 nm, delta = 1.4821e-05
M too small by 1/2: d = 38.937 nm, delta = 2.3213e-05, rms 9.7e-07
raw maxima, 3.0-3.4 deg: shift of M^2 -0.4053, limit -0.4053
raw minima, 3.0-3.4 deg: shift of M^2 0.0000, limit 0.0000
raw-maxima fit: d = 39.998 nm, delta = 1.4216e-05 (limit 1.4249e-05)
beta = delta/15: d = 39.996 nm, delta = 1.4965e-05
--- lighter substrate: delta = 7.50e-06, Delta = 0.5
at 0.7 deg: r01 = 0.05604, r12 = -0.02961
M, theta found (deg), theta formula (deg), sin^2 found (1e-6)
  6.5 0.78230 0.78262 186.414
  7.5 0.88455 0.88477 238.323
  8.5 0.98852 0.98868 297.636
  9.5 1.09373 1.09385 364.354
 10.5 1.19986 1.19995 438.479
 11.5 1.30667 1.30674 520.013
 12.5 1.41403 1.41409 608.956
starting M from quadratic fit: 6.508
line fit: d = 39.996 nm, delta = 1.4917e-05, rms 1.1e-08
theta^2 fit: d = 39.990 nm, delta = 1.4898e-05
M too small by 1/2: d = 38.938 nm, delta = 2.3389e-05, rms 7.2e-07
raw maxima, 3.0-3.4 deg: shift of M^2 -0.4540, limit -0.4559
raw minima, 3.0-3.4 deg: shift of M^2 0.0500, limit 0.0507
raw-maxima fit: d = 40.004 nm, delta = 1.4232e-05 (limit 1.4155e-05)
beta = delta/15: d = 39.997 nm, delta = 1.4956e-05
verified
```
